# Current barrier of a two-domain NiSi2 contact on n-type silicon

## Problem

NiSi$_2$ grows on Si(111) in two orientations. In type A the silicide lattice is aligned with that of silicon; in type B it is rotated by 180° about the surface normal. A contact on n-type Si(111) consists of equal areas of large A and B domains, with barriers $\phi_A=0.65$ eV and $\phi_B=0.79$ eV. What barrier is found at 300 K if the current is analysed as though the contact were uniform?

Each barrier is an energy, measured from the metal Fermi level to the top of the conduction-band barrier. The two values are taken to come from uniform diodes on the same wafer, read with the same Richardson constant $A^*$. They are held fixed as bias and temperature change. "Large" means wide compared with the depletion layer, a condition made quantitative below. Current flows by thermionic emission, and series resistance is neglected.

Let $S$ be the total area, $V$ the forward bias and $q$ the positive elementary charge. The current barrier $\phi_I$ is defined by

$$\frac{I}{S}=A^*T^2e^{-\phi_I/kT}\left(e^{qV/kT}-1\right). \tag{1}$$

## First estimate by scaling

At 300 K, $kT=0.02585$ eV. The barriers differ by $D=\phi_B-\phi_A=0.14$ eV, so $D/kT=5.415$. Emission over B is weaker than over A by $e^{-5.415}=0.00445$, and B may be dropped at this level.

The current then flows through A alone, which fills part of the area. Since current depends on $e^{-\phi/kT}$, losing a factor of order one in current raises the inferred barrier by an energy of order $kT$:

$$\phi_I\sim\phi_A+kT\approx0.65+0.026\approx0.68\ \text{eV}.$$

Scaling gives the size of the rise but not its coefficient.

## Exact solution within the model

### Emission over one barrier

Silicon has six ellipsoidal conduction-band valleys. Let one have principal masses $m_1,m_2,m_3$, and let $n_i$ be the components of the contact normal along its axes. Electrons reaching the barrier top have kinetic energy $E$ and normal velocity $v_n$:

$$E=\sum_i\frac{\hbar^2k_i^2}{2m_i},\qquad v_n=\sum_i\frac{n_i\hbar k_i}{m_i}.$$

The barrier is many $kT$ high, so the occupation is $e^{-(\phi-qV+E)/kT}$. With two spin states, the current density towards the metal from one valley is

$$J_v=\frac{2q}{(2\pi)^3}e^{-(\phi-qV)/kT}\int_{v_n>0}v_n e^{-E/kT}\,d^3k.$$

Set $\kappa_i=\hbar k_i/\sqrt{m_ikT}$. Then $E/kT=\kappa^2/2$, while

$$v_n=\sqrt{kT}\,\mathbf g\cdot\boldsymbol\kappa,\quad g_i=\frac{n_i}{\sqrt{m_i}},\qquad d^3k=\frac{(kT)^{3/2}\sqrt{m_1m_2m_3}}{\hbar^3}\,d^3\kappa.$$

The exponential is now isotropic, so one axis may be turned along $\mathbf g$. The integral along it is $\int_0^\infty \kappa e^{-\kappa^2/2}d\kappa=1$, and the two transverse integrals give $2\pi$. Hence

$$J_v=\frac{q(kT)^2}{2\pi^2\hbar^3}M e^{-(\phi-qV)/kT},\qquad M=\sqrt{m_1m_2m_3\sum_i\frac{n_i^2}{m_i}}.$$

For a (111) contact every valley has $n_i^2=1/3$. With two transverse masses $m_t$ and one longitudinal mass $m_l$,

$$M=\sqrt{\frac{m_t^2+2m_tm_l}{3}}.$$

Using $1/(2\pi^2\hbar^3)=4\pi/h^3$ and adding six valleys gives $J=A^*T^2e^{-(\phi-qV)/kT}$, where

$$A^*=\frac{4\pi qk^2}{h^3}\,6M.$$

The rough silicon masses $m_t=0.19$ and $m_l=0.92$, in electron masses, give $A^*=258.5$ A/cm$^2$K$^2$. This is 2.151 times the free-electron value.

At zero bias the opposite flux from the metal must cancel this one. The barrier seen from the metal is fixed, so that opposite flux stays at its zero-bias value. The net density in domain $i$ is therefore

$$J_i=A^*T^2e^{-\phi_i/kT}\left(e^{qV/kT}-1\right). \tag{2}$$

### Adding the currents

The domains share the same bias and conduct in parallel. Each occupies $S/2$, so $I/S=(J_A+J_B)/2$. Equating this to (1) and cancelling the common factors gives

$$e^{-\phi_I/kT}=\tfrac12\left(e^{-\phi_A/kT}+e^{-\phi_B/kT}\right)
=\tfrac12e^{-\phi_A/kT}\left(1+e^{-D/kT}\right).$$

Taking the logarithm and multiplying by $-kT$,

$$\boxed{\phi_I=\phi_A+kT\ln2-kT\ln\left(1+e^{-D/kT}\right).} \tag{3}$$

The second term is the cost of losing half the area. The third is the small contribution of B. Numerically,

$$\phi_I=0.65+0.01792-0.000115=0.6678\ \text{eV},$$

or about **0.67 eV** ($1.070\times10^{-19}$ J). Since the bias factor in (2) is common to both domains, their sum has ideality factor 1. A direct momentum-space sum with Fermi–Dirac occupation, analysed between 0.02 and 0.10 V, also gives 0.6678 eV and an ideality factor of 1.00000.

## Comparison of estimate and solution

The scaling estimate is about 0.01 eV too high, because the coefficient of $kT$ is close to $\ln2=0.69$ rather than 1. Dropping B was justified: its share of the current is

$$w_B=\frac{e^{-D/kT}}{1+e^{-D/kT}}=0.443\%,$$

and it lowers the barrier by only about 0.1 meV.

The opposite limit, $D\ll kT$, shows when an average barrier is meaningful. Let $\bar\phi=(\phi_A+\phi_B)/2$. Since $\phi_{A,B}=\bar\phi\mp D/2$, the sum of exponentials can be written with a hyperbolic cosine:

$$\phi_I=\bar\phi-kT\ln\cosh\frac{D}{2kT}\approx\bar\phi-\frac{D^2}{8kT}.$$

The last form uses $\ln\cosh x\approx x^2/2$ for small $x$. The current barrier then approaches the arithmetic mean. Here $D/2kT\approx2.7$, so the expansion does not apply, and the result lies far below the mean of 0.72 eV.

## What other measurements would show

**Temperature.** With fixed domain barriers, (3) gives 0.6619 eV at 200 K and 0.6733 eV at 400 K. The apparent barrier rises because the area term is proportional to $T$. A plot of the saturation current separates this term from the activation energy. Let $J_s$ be the prefactor of the bias factor in (1), and let $\beta=1/kT$. Then

$$-\frac{d\ln(J_s/T^2)}{d\beta}
=\frac{\phi_Ae^{-\beta\phi_A}+\phi_Be^{-\beta\phi_B}}{e^{-\beta\phi_A}+e^{-\beta\phi_B}}
=\phi_A+Dw_B=0.6506\ \text{eV}.$$

The slope nearly recovers the A barrier. Extending the tangent at 300 K to $\beta=0$ gives an apparent Richardson constant $A^*e^{(0.6506-0.6678)/kT}=0.514A^*$. The missing area appears in the prefactor.

**Capacitance.** Let $N$ be the donor density, $\varepsilon$ the permittivity, $\zeta$ the height of the bulk band edge above the Fermi level, and $\psi_i=\phi_i-\zeta$ the zero-bias band bending. Under reverse bias $V_R$ the total bending is $\psi_i+qV_R$. Integrating Poisson's equation once, with electron density $Ne^{-u/kT}$ at local bending $u$, gives the surface field $F_i$:

$$\frac{\varepsilon F_i^2}{2}=N\int_0^{\psi_i+qV_R}\left(1-e^{-u/kT}\right)du\approx NU_i,\qquad U_i=\psi_i+qV_R-kT.$$

The charge per area is $\varepsilon F_i=\sqrt{2\varepsilon NU_i}$. Its derivative with respect to $V_R$ is the capacitance per area, $q\sqrt{\varepsilon N/(2U_i)}$. Averaging over the domains, with $U_i=\bar U\mp D/2$, the terms linear in $D$ cancel:

$$\left(\frac{S}{C}\right)^2\approx\frac{2\bar U}{q^2\varepsilon N},\qquad D\ll\bar U.$$

The voltage intercept, after $kT$ and $\zeta$ are added back, therefore gives approximately $\bar\phi$. For $N=10^{15}$ cm$^{-3}$, a line fitted from 1 to 5 V reverse bias gives 0.717 eV. This leaves out the lowering of the barrier top by the electron's image charge. Barriers read from current contain that lowering, but capacitance responds to the bare interface barrier, so a real reading would be higher by about 0.01 eV. Capacitance weights the areas almost equally, whereas current selects the lower barrier.

## How large must the domains be?

Near a boundary, the B side raises the band in front of the A side. Take a straight boundary, with $s$ the distance into A and $z$ the depth into silicon. To first order in the barrier difference, keep the depletion edge at its mean depth $W$. The band on the A side is

$$E_c=\bar\phi-\bar\psi\left[1-\left(1-\frac zW\right)^2\right]-\frac D2u(s,z),$$

where $\bar\psi$ is the mean bending and

$$u=1-\frac2\pi\arg\sinh\frac{\pi(s+iz)}{2W}.$$

The argument of a nonzero analytic function satisfies Laplace's equation. This choice gives $u=1$ on the A surface, $u=0$ at $z=W$, and $u=0$ on the plane $s=0$, as antisymmetry about the boundary requires. For small $z$, $u\approx1-(z/W)\coth(\pi s/2W)$, so

$$E_c\approx\phi_A+\frac zW\left[-2\bar\psi+\frac D2\coth\frac{\pi s}{2W}\right].$$

If the bracket is positive, the band first rises into the silicon and its maximum lies above $\phi_A$. This happens for

$$s<s_c=\frac{2W}{\pi}\operatorname{artanh}\frac{D}{4\bar\psi}.$$

With $N=10^{15}$ cm$^{-3}$, $W=0.768$ µm and $\bar\psi=0.4558$ eV, which gives $s_c=37.6$ nm. Weighting the raised barrier by its Boltzmann factor, for electrons crossing vertically, gives a lost width $\ell=15.4$ nm per edge. These are zero-bias values of the first-order, abrupt-depletion model. Keeping the free electrons and the full barrier difference in Poisson's equation gives about 39 nm for $s_c$ and 16 nm for $\ell$, rising to about 44 nm and 18 nm at 0.10 V forward bias. An A stripe 50 µm wide has two edges and loses the fraction $2\ell/(50\ \text{µm})\approx6\times10^{-4}$ of its current. The barrier shift is $-kT\ln(1-2\ell/50\ \text{µm})\approx0.016$ meV.

The same formula reaches 1 meV at a stripe width of 0.81 µm. That is comparable with $W$, so neighbouring edges interact and the figure is only an indication. These numbers also leave out the image force, which places the barrier top about 5 nm inside the silicon, where the edge is felt more strongly. Including it raises the lost width to about 40 nm and the 1 meV stripe width to about 2 µm. The shift for 50 µm stripes is then about 0.04 meV, still negligible. For a pattern much finer than $W$, the lateral variation dies out before the mean band has fallen appreciably. Without tunnelling, the barrier in front of the A areas then tends towards the mean, 0.72 eV, and the parallel-domain result fails. The current barrier can lie higher still, by an energy of at most order $kT$, because electrons arriving over B may be turned back by the higher barrier at the surface.

## The model beside a real contact

The doping represents a lightly doped wafer; the 50 µm stripes are a chosen geometry, not a typical grown pattern. Real domains may be irregular and narrower than the depletion layer, which would move the result upwards. The rise reaches several hundredths of an eV when the domains are only tens of nanometres wide. The origin of the input barriers also matters. If they were bare interface values, image-force lowering of about 12 meV would reduce the result to 0.656 eV. Tunnelling adds little to this. A semiclassical estimate gives a lowering of 4–5 meV for a sharp triangular barrier, but the image force rounds the barrier top and reduces the figure to less than 2 meV. Scattering in the depletion layer raises the barrier by several meV. A drift-diffusion estimate gives 7–8 meV for the sharp barrier and about 1 meV more for the rounded one. These diffusion figures are rough, because the mean free path, about 40–50 nm for a mobility of 1350 cm$^2$/Vs and a conductivity mass of 0.26, is longer than the 24 nm over which the band falls by $kT$. They also leave out quantum reflection and phonon backscattering near the barrier top. The effective Richardson constant customarily used for n-type silicon, about 110 A/cm$^2$K$^2$, corresponds to a rise of about 0.02 eV relative to $A^*$. For barriers read from uniform diodes on the same wafer, these effects are already contained in the inputs and largely cancel. With a rough mobility of 1350 cm$^2$/Vs, a 300 µm wafer drops 0.9 mV at 0.10 V bias, small compared with $kT/q$. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Barriers A, B: 0.65, 0.79 eV; T = 300 K
Masses m_t, m_l: 0.19, 0.92 m_e; permittivity 11.7
Donor density: 1.0e+15 cm^-3; stripe 50 um
Mobility: 1350 cm2/Vs; wafer 300 um
kT: 0.02585 eV
Barrier difference D: 0.14 eV; D/kT = 5.415
exp(-D/kT): 0.00445
Area term kT ln 2: 0.01792 eV
Help from B, kT ln(1+exp(-D/kT)): 0.000115 eV
Current barrier, formula: 0.6678 eV = 1.0699e-19 J
Current barrier, simulated I-V line: 0.6678 eV
Ideality factor of that line: 1.00000
Share of current through B: 0.443 %
Arithmetic mean barrier: 0.720 eV
A*/A_0 for (111): 2.151
A_0, A*: 120.2, 258.5 A/cm2/K2
A* from momentum sum: 258.5 A/cm2/K2
Saturation current density: 1.407e-04 A/cm2
Slope barrier at 300 K, formula: 0.65062 eV
Slope barrier at 300 K, momentum sum: 0.65062 eV
Apparent A* / true A*: 0.5144
Current barrier at 200 K, 400 K: 0.6619, 0.6733 eV
Capacitance barrier (1 to 5 V reverse): 0.7173 eV
Conduction-band density of states: 2.744e+19 cm^-3
Bulk band edge above Fermi level: 0.2642 eV
Band bending A, B, mean: 0.3858, 0.5258, 0.4558 eV
Mean depletion width: 0.768 um
Surface field A, B: 0.01092, 0.01275 MV/cm
Raised zone at each edge, s_c: 37.6 nm
Lost width at each edge: 15.4 nm
Edge shift of current barrier: +0.0159 meV
Stripe width for a 1 meV edge shift: 0.81 um
Image lowering A, B: 11.6, 12.5 meV
Current barrier if inputs lack image force: 0.6562 eV
Tunnel lowering A, B (WKB): 4.34, 4.83 meV
Diffusion raising A, B: 7.9, 6.9 meV
Current density at 0.10 V: 6.590e-03 A/cm2
Series resistance times area: 0.139 ohm cm2
Series voltage drop at 0.10 V: 0.914 mV
```
